# Why relaxed tunnel contacts in series have Fano factor 1/N

**Question.** A tunnel contact biased far above the thermal voltage shows full shot noise, because electrons cross it one at a time and at random. Put $N$ identical contacts in series, let the electrons relax completely on every island between them, and keep charging effects negligible. The same current now passes through $N$ random barriers instead of one. Why does its noise fall to $1/N$ of the full shot value?

**Answer.** Each contact still emits full shot noise, but the outer circuit receives a fraction $1/N$ of each contact's fluctuation. The rest is cancelled by small changes of the island voltages. The $N$ reduced contributions are independent, so their powers add: $N\times(1/N)^2=1/N$. Two things need proof: the strength of each source, and the fraction that gets out.

**The noise of one contact**

Let the contact have resistance $R$ and small transmission in every channel, so that tunnel events are rare and independent. Let $U$ be the energy an electron gains in crossing forward, and $f(E)=1/(e^{E/kT}+1)$. The golden-rule forward rate counts filled states on one side facing empty states on the other:

$$\Gamma_+=\frac{1}{e^2R}\int dE\,f(E-U)\,[1-f(E)] .$$

Inserting the Fermi functions shows that

$$f(E-U)[1-f(E)]=\frac{f(E-U)-f(E)}{1-e^{-U/kT}} .$$

The integral of $f(E-U)-f(E)$ is $U$, the shift between the two steps. Hence

$$\Gamma_+=\frac{U}{e^2R\,(1-e^{-U/kT})},\qquad \Gamma_-=e^{-U/kT}\,\Gamma_+ .$$

The second rate follows by replacing $U$ with $-U$. The mean current is $I=e(\Gamma_+-\Gamma_-)=U/(eR)$, which is Ohm's law.

Forward and backward events both add to the noise. With a one-sided spectral density, independent events of charge $e$ at total rate $\Gamma$ give $2e^2\Gamma$. With $u=U/kT$,

$$S_1=2e^2(\Gamma_++\Gamma_-)=2eI\,\frac{1+e^{-u}}{1-e^{-u}}=2eI\coth\frac u2 .$$

For $u\gg1$ the return events vanish and $S_1=2eI$. This is why the bias of each contact, and not merely that of the chain, must exceed the thermal voltage.

**What the islands do**

Now apply a fixed voltage $V$, from a source without impedance, to the whole chain. Each contact has mean bias $V/N$, so $u=eV/(NkT)$.

Suppose that contact $k$ happens to pass more electrons than average. The island behind it loses electrons and the island ahead gains them. The resulting voltage change reduces the flow through contact $k$ and drives more through the other contacts. Write the current fluctuation in contact $k$ as

$$\delta I_k=\frac{\delta V_k}{R}+\xi_k ,$$

where $\xi_k$ is the random tunnelling noise at fixed voltage and $\delta V_k$ is the voltage fluctuation across the contact.

At frequencies far below the charge-relaxation rate, no charge accumulates on an island, so every $\delta I_k$ equals the same $\delta I$. The source fixes the total voltage, so $\sum_k\delta V_k=0$. Summing over the contacts gives

$$N\,\delta I=\sum_{k=1}^{N}\xi_k,\qquad \delta I=\frac1N\sum_{k=1}^{N}\xi_k .$$

For given occupations on its two sides, each contact passes electrons at random, independently of the other contacts, so the sources are uncorrelated. Full relaxation fixes their strength. An electron arriving on an island soon loses its excess energy to the lattice, and the occupation returns to a Fermi function at temperature $T$. The next contact cannot tell at which energy it arrived. The island remembers only its charge, and $\delta V_k/R$ already accounts for that. Each source therefore has strength $S_1$, cross terms average to zero, and

$$S=\frac{1}{N^2}\,N S_1=\frac{2eI}{N}\coth\frac u2 .$$

Defining the Fano factor as $F=S/(2eI)$,

$$F=\frac1N\coth\!\left(\frac{eV}{2NkT}\right)\;\longrightarrow\;\frac1N\qquad\left(\frac{eV}{N}\gg kT\right).$$

"Negligible charging effects" thus has a limited meaning. The voltage step of order $e/C$ made by one electron must be too small to alter the tunnel rates appreciably, where $C$ is the contact capacitance. At large bias this requires $e^2/C\ll eV/N$; in the thermal crossover $e^2/C\ll kT$ is needed. The accumulated charge of many electrons still supplies the feedback that keeps the low-frequency currents in successive contacts equal.

**The same result, event by event**

Let one electron cross contact $k$, and follow the extra charge $Q_j$ that passes contact $j$ until the islands have relaxed. Finally no island holds excess charge, so all $Q_j$ equal one value $Q$. Each consists of a relaxation current and, for $j=k$, the electron itself:

$$Q=\int\frac{\delta V_j}{R}\,dt+e\,\delta_{jk} .$$

Sum over $j$. The voltage terms cancel because $\sum_j\delta V_j=0$, leaving $NQ=e$. One tunnel event therefore sends $e/N$ round the outer circuit, whatever the capacitances. Time integration for eight contacts with unequal capacitances gave $0.1250\,e$ for an event in any of them.

At large bias each contact has $I/e$ events per second, and the chain has $NI/e$. Hence

$$S=2\left(\frac eN\right)^2\frac{NI}{e}=\frac{2eI}{N}.$$

No electron is divided: $e/N$ is the transfer caused by one event after the circuit has responded.

A master equation for the island charges, which follows individual electrons and does not assume the noise formula, tests this account. At $u=20$, with $e^2/C$ equal to 0.05 of the bias energy per contact for $N=2,3$ and 0.20 for $N=4$, it gave $F=0.5000$, $0.3333$ and $0.2500$. In the counted contact the bare random part was 1.0000 each time. The feedback part was $-0.5000$, $-0.6667$ and $-0.7500$, that is, $-(1-1/N)$.

**Low bias and unequal contacts**

For $u\ll1$, $\coth(u/2)\approx2/u=2NkT/(eV)$, and

$$S\approx\frac{2eI}{N}\,\frac{2NkT}{eV}=\frac{4kT}{NR},$$

using $I=V/(NR)$. This is the thermal noise of the total resistance $NR$. The excess of $F$ over $1/N$ falls to one per cent when $\coth(u/2)=1.01$. Then $e^u=2.01/0.01=201$ and $u=5.30$.

If the contacts differ, multiply $\delta I=\delta V_k/R_k+\xi_k$ by $R_k$ before summing. The voltages again cancel, and at large bias

$$F=\frac{\sum_kR_k^2}{\left(\sum_kR_k\right)^2}\ge\frac1N .$$

For resistances 1 and 2 this is $5/9=0.5556$, which the master equation reproduced. For curved current-voltage characteristics, $R_k$ is the differential resistance at the operating point, provided the voltage fluctuations are small.

**Why the relaxation must reach the lattice**

Consider first islands with no inelastic relaxation, at zero temperature. Current is then conserved at each energy. In the bias window of width $eV$, equal currents through equal contacts require equally spaced occupations, $f_k=1-k/N$. The voltage is still shared equally and the noise still enters through $\delta I=\sum\xi_k/N$, but partly filled states now face each other. Tunnelling in both directions contributes

$$g_k=f_{k-1}(1-f_k)+f_k(1-f_{k-1})$$
$$\phantom{g_k}=f_{k-1}(1-f_{k-1})+f_k(1-f_k)+(f_{k-1}-f_k)^2 .$$

The source strength is $2eVg_k/R$. Dividing $S=\sum_k2eVg_k/(RN^2)$ by $2eI=2eV/(NR)$ gives $F=\sum_kg_k/N$. The last term of $g_k$ sums to $N\times1/N^2=1/N$. Each interior product $f_k(1-f_k)$ appears twice, and

$$\sum_{k=1}^{N-1}\frac kN\left(1-\frac kN\right)=\frac{N-1}{2}-\frac{(N-1)(2N-1)}{6N}=\frac{N^2-1}{6N}.$$

Therefore

$$F_{\rm elastic}=\frac1N\left[\frac{N^2-1}{3N}+\frac1N\right]=\frac13+\frac{2}{3N^2}.$$

A long elastic chain keeps one third of full shot noise. At $N=2$ the formula gives $1/2$, the same as cold islands, so at zero temperature the Fano factor of two equal contacts cannot distinguish these cases.

Next let electrons exchange energy among themselves but lose none to the lattice. Each island has a Fermi function, but a hot one. With $x=k/N$, its chemical potential, measured from that of the last electrode, is $\mu_k=eV(1-x)$. The energy flow through a contact is proportional to $\int E\,(f_{k-1}-f_k)\,dE$, where $f_k$ is now the Fermi function of island $k$. This integral equals the difference of $\mu^2/2+\pi^2(kT)^2/6$ between the two sides. With no loss to the lattice the flow is the same in every contact, so $\mu_k^2/2+\pi^2(kT_k)^2/6$ falls linearly along the chain (in $kT_k$, $k$ is Boltzmann's constant). For cold ends,

$$\frac{\pi^2(kT_k)^2}{6}=\frac{(eV)^2}{2}\left[(1-x)-(1-x)^2\right],$$

so $kT_k=(\sqrt3/\pi)\,eV\sqrt{x(1-x)}$. In a long chain each contact has nearly thermal noise $4kT_k/R$. Adding these sources with the factor $1/N^2$ and dividing by $2eV/(NR)$ gives

$$F_{\rm hot}\to\frac{2\sqrt3}{\pi}\int_0^1\sqrt{x(1-x)}\,dx=\frac{2\sqrt3}{\pi}\,\frac{\pi}{8}=\frac{\sqrt3}{4}\approx0.433 .$$

The $1/N$ law therefore needs more than a Fermi function on each island: its temperature must remain far below $eV/(Nk)$.

**Eight silicide contacts**

Take a chain of eight nickel-silicide contacts to n⁺ silicon at 4.2 K, with rough typical values: doping $3\times10^{19}$ cm⁻³, barrier 0.65 eV and contact resistivity $10^{-5}$ Ω cm². Each contact is 0.3 µm square and has a 10 mV bias. Then

$$R=\frac{10^{-5}\ \Omega\,\mathrm{cm^2}}{(0.3\times10^{-4}\ \mathrm{cm})^2}=11.1\ \mathrm{k\Omega},\qquad I=\frac{10\ \mathrm{mV}}{11.1\ \mathrm{k\Omega}}=0.90\ \mathrm{\mu A}.$$

The thermal energy is 0.362 meV, so $u=10/0.362=27.6$ and the coth factor is 1 to the digits used here. One contact alone would give $2eI=2.88\times10^{-25}$ A²/Hz. The chain gives

$$S=\frac{2.88\times10^{-25}}{8}=3.6\times10^{-26}\ \mathrm{A^2/Hz},\qquad F=0.125 .$$

At the same $N$, elastic islands would give 0.344 and hot islands 0.445, both calculated for cold ends. Relaxation to the lattice thus makes a large difference in this chain.

An estimate for the silicon islands supports the cold case; the silicide islands that alternate with them are assumed to cool at least as well. For a silicon island of 1.6 µm³ and an assumed electron-phonon coupling of $10^8$ W m⁻³ K⁻⁵, the cooling time is about 0.14 ns, against a dwell time of about 1.9 µs. Spread evenly over an island, the deposited 9 nW would raise its electrons to about 4.24 K. In fact the heat travels only about 0.16 µm through the electrons before it passes to the lattice, so those under a contact are warmer, at roughly 5 to 6 K. Their thermal energy, about 0.5 meV, is still far below the 10 meV bias energy. The charging energy $e^2/(2C)$ is 0.047 meV, so $e^2/C=0.093$ meV. This is about a quarter of $kT$ but under one per cent of the 10 meV bias energy, which is the comparison that matters at this bias. The relaxation frequency $1/(2\pi RC)$, with contact capacitance alone, is 8.3 GHz; stray capacitance would lower it.

Of the corrections estimated here for 4.2 K, the largest arises because the contacts are not identical in operation. Current enters silicon through one contact and leaves through the next, so forward- and reverse-biased contacts alternate. A zero-temperature WKB estimate, with 20 mV held across each pair, makes the forward differential resistance about 1.6 times the reverse one, which would raise $F$ by about 5 per cent. This figure is rough and probably low, because the Fermi energy of 33 meV is too small for WKB and an abrupt depletion edge to be accurate at the foot of the barrier. Solving the Schrödinger equation through the same barrier gives a ratio near 1.75 and an increase of 7 to 8 per cent; adding Thomas-Fermi screening at the foot gives about 1.9 and 9 to 10 per cent. All of these treat the barrier as smooth, although the mean donor spacing of 3.2 nm is comparable to its 5.4 nm width. A 10 per cent spread of resistance would add about 1 per cent on average, while silicon access resistance lowers $F$ by about 2 per cent if the silicon is treated as an unbounded sheet, and by nearly 3 per cent for an island 4 µm square with its contacts 3 µm apart. The peak transmission, of order $10^{-4}$, is small enough for the tunnel limit. Slow resistance noise adds to all this: at 10 MHz its share stays below 1 per cent if $fS_R/R^2$ of one contact is below $3.6\times10^{-8}$. The chosen contact resistivity is far above that of advanced transistor contacts; at the same bias and area, a lower value would mean more current and more heating.

Temperature of use matters more than these corrections. At 300 K, with 10 mV per contact held fixed, the formula gives $F=0.654$, mostly thermal noise. Bringing the thermal excess down to 1 per cent would take 137 mV per contact, against 1.9 mV at 4.2 K. At such a bias the unequal forward and reverse resistances would have to be evaluated afresh. The numerical output below lists most of the values used here.

## Calculated quantities

```
One contact, u = 3: F integrated = 1.1048
Charge per event, N = 8: 0.1250 to 0.1250 e
Master equation N = 2: bare 1.0000, feedback -0.5000, F = 0.5000
Master equation N = 3: bare 1.0000, feedback -0.6667, F = 0.3333
Master equation N = 4: bare 1.0000, feedback -0.7500, F = 0.2500
Resistances 1 and 2: F = 0.5556 (formula 0.5556)
N = 3, u = 2: F formula = 0.4377
  e^2/C = 0.20 kT: F = 0.4385; 0.05 kT: F = 0.4379
Elastic N = 3: F = 0.4080 (formula 0.4074)
Elastic N = 2: F = 0.5000; N = 8: F = 0.3438
Hot islands: F = 0.5833 (N=2), 0.4448 (N=8), 0.4332 (N=100)
Limit sqrt(3)/4 = 0.4330
EXAMPLE: NiSi / n+ Si chain, rough typical inputs
Contacts N = 8; temperature = 4.2 K; kT = 0.362 meV
Doping = 3.0e+19 cm^-3; barrier = 0.65 eV
Contact resistivity = 1.0e-05 ohm cm^2
Contact side = 0.3 um; resistance = 11.11 kohm
Bias per contact = 10.0 mV; whole chain = 80.0 mV; u = 27.6
Current = 0.900 uA
Fano factor = 0.1250
Chain noise S = 3.605e-26 A^2/Hz; one contact 2eI = 2.884e-25 A^2/Hz
Zero-bias thermal noise of chain = 2.609e-27 A^2/Hz
u for 1 percent thermal excess = 5.30
  bias per contact: 1.92 mV at 4.2 K, 137 mV at 300 K
Same bias at 300 K: F = 0.654
NEGLECTED EFFECTS
Fermi energy = 33.2 meV; depletion width = 5.43 nm
Capacitance = 1.72 fF; e^2/(2C) = 0.0466 meV
Charge-relaxation frequency 1/(2 pi RC) = 8.34 GHz
Peak transmission, light valleys = 1.66e-04
WKB contact resistivity = 1.14e-05 ohm cm^2
Heavy-valley share of conductance = 4.06e-06
Forward/reverse differential resistance ratio = 1.5875
  factor on F from this asymmetry = 1.05156
Island volume = 1.60 um^3; phonon coupling = 1e+08 W m^-3 K^-5
Power per island = 9.00 nW; electron temp. = 4.24 K
Dwell time = 1.93 us; cooling time = 0.143 ns
Silicon sheet = 250 ohm/sq; access per contact = 114 ohm
  factor on F from access resistance = 0.9805
Resistance spread 10%: factor on F = 1.010
1/f noise: f*S_R/R^2 of one contact below 3.6e-08
  keeps its share under 1 percent at 10 MHz
```
